# Zero Chern number for isolated M-valley moiré bands: a numerical check

```python
"""
Result under test: in a twisted bilayer with band edges at hexagonal M points,
time reversal keeps each M valley, the Berry curvature of an isolated band set
is odd in k, and the total Chern number of the set is zero.

Symbols: g1, g2 moire reciprocal vectors; q = g1/2 momentum offset of the layers.
Plane waves have momentum k + m1*q + m2*g2; even m1 is layer 1, odd m1 layer 2.
V1, V2 are layer potentials, T the tunnelling field, x = g1.r and y = g2.r.
Material example: meV and nm. Spin-orbit model: |g1| = 1, hbar^2/(2m) = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh

NF = 64
# X runs over a doubled cell, because the tunnelling field contains x/2.
X, Y = np.meshgrid(4*np.pi*np.arange(NF)/NF, 2*np.pi*np.arange(NF)/NF,
                   indexing="ij")


def make_basis(m1max, m2max, n1=0, n2=0):
    """Plane waves closed under time reversal at k = (n1*g1 + n2*g2)/2."""
    return np.array([(i, j) for i in range(-m1max-2*n1, m1max+1)
                     for j in range(-m2max-n2, m2max+1)])


def fourier(field):
    c = np.fft.fft2(field*np.ones_like(X))/NF**2
    c[abs(c) < 1e-12] = 0
    return c


def field_matrix(m, V1, V2, T):
    """Matrix of the real-space fields in the plane-wave basis."""
    c = np.array([[fourier(V1), fourier(T)],
                  [fourier(np.conj(T)), fourier(V2)]])
    layer = m[:, 0] % 2
    d = m[:, None, :] - m[None, :, :]
    return c[layer[:, None], layer[None, :], d[..., 0] % NF, d[..., 1] % NF]


def momenta(k, m, g1, g2):
    return k + np.outer(m[:, 0], g1/2) + np.outer(m[:, 1], g2)


def shift_states(v, m, step, spins):
    """Coefficients at k+g from those at k: new(m) = old(m + step)."""
    place = {tuple(a): i for i, a in enumerate(m)}
    size = len(m)
    out = np.zeros_like(v)
    for i, a in enumerate(m):
        j = place.get((a[0]+step[0], a[1]+step[1]))
        if j is not None:
            for s in range(spins):
                out[i+s*size] = v[j+s*size]
    return out


def sample(ham, g1, g2, n, keep):
    """Eigenstates on a grid that is not symmetric under k -> -k."""
    energies, states = [], []
    for i in range(n):
        for j in range(n):
            e, v = np.linalg.eigh(ham((i+0.30)/n*g1 + (j+0.17)/n*g2))
            energies.append(e[:keep+1])
            states.append(v[:, :keep])
    energies = np.array(energies).reshape(n, n, -1)
    states = np.array(states).reshape(n, n, -1, keep)
    return energies, states


def chern_links(states, nb, m, spins=1):
    """Chern number and plaquette fluxes of the lowest nb bands."""
    n = len(states)
    U = np.zeros((2, n, n), complex)
    for i in range(n):
        for j in range(n):
            a = states[i, j][:, :nb]
            b = states[(i+1) % n, j][:, :nb]
            c = states[i, (j+1) % n][:, :nb]
            if i == n-1:
                b = shift_states(b, m, (2, 0), spins)
            if j == n-1:
                c = shift_states(c, m, (0, 1), spins)
            for axis, other in enumerate((b, c)):
                z = np.linalg.det(a.conj().T @ other)
                U[axis, i, j] = z/abs(z)
    loop = U[0]*np.roll(U[1], -1, 0)*np.conj(np.roll(U[0], -1, 1)*U[1])
    flux = -np.angle(loop)/(2*np.pi)
    total = flux.sum()
    assert abs(total-round(total)) < 1e-8
    return int(round(total)), flux


def curvature_sum(H, dHx, dHy):
    """Berry curvature of the lowest band from the sum over states."""
    e, v = np.linalg.eigh(H)
    ax = (v[:, 0].conj()*dHx) @ v[:, 1:]
    ay = v[:, 1:].conj().T @ (dHy*v[:, 0])
    return -2*np.imag(np.sum(ax*ay/(e[1:]-e[0])**2))


# ---- Valley geometry in fractional reciprocal coordinates
M_points = np.array([[0.5, 0], [0, 0.5], [0.5, 0.5]])
K_point = np.array([2/3, 1/3])


def equivalent(a, b):
    return np.allclose(a-b, np.round(a-b), atol=1e-10)


for i in range(3):
    for j in range(3):
        assert equivalent(-M_points[i], M_points[j]) == (i == j)
assert not equivalent(-K_point, K_point)


# ---- Tunnelling field from microscopic Bloch functions of unlike layers
def bloch_coefficients(Q, strength, phase):
    n = np.array([(i, j) for i in range(-4, 4) for j in range(-3, 4)])
    p = n + Q
    H = np.diag(p[:, 0]**2 + p[:, 1]**2 - p[:, 0]*p[:, 1]).astype(complex)
    for a, u in enumerate(n):
        for b, w in enumerate(n):
            d = tuple(u-w)
            if d in ((1, 0), (0, 1), (-1, -1)):
                H[a, b] += strength*np.exp(1j*phase)
            if d in ((-1, 0), (0, -1), (1, 1)):
                H[a, b] += strength*np.exp(-1j*phase)
    e, v = np.linalg.eigh(H)
    assert e[1]-e[0] > 1e-3
    return p, v[:, 0]


def nonreality(Q):
    """Zero if the field is real up to one constant phase, at most one."""
    p, c1 = bloch_coefficients(Q, 0.20, 0.5)
    _, c2 = bloch_coefficients(Q, 0.13, -0.8)
    t = 6*np.pi*np.arange(60)/60
    ex = np.exp(1j*np.outer(t, p[:, 0]))
    ey = np.exp(1j*np.outer(t, p[:, 1]))
    T = (ex*(c1.conj()*c2)) @ ey.T
    return 1-abs(np.sum(T**2))/np.sum(abs(T)**2)


nonreal_M = nonreality(M_points[0])
nonreal_K = nonreality(K_point)
assert abs(nonreal_M) < 1e-10 and nonreal_K > 0.5

# ---- Material-regime example with negligible spin-orbit coupling
# The mirror x -> x, y -> -x-y leaves V1, V2, T and the masses unchanged. It
# forces C = 0 even without time reversal, so the zero Chern numbers here do
# not test the result. The curvatures at k0 and -k0 test its oddness in k,
# which this mirror does not impose.
a_lat, theta_deg = 0.38, 4.0
mass_par, mass_perp = 0.7, 0.2
v0, w1, w2, bias = 8.0, 15.0, 12.0, 10.0
phi1, phi2 = 0.9, -0.4
theta = np.radians(theta_deg)
h2m = const.hbar**2/(2*const.m_e)/const.e*1e3*1e18
G = 4*np.pi/(np.sqrt(3)*a_lat)
g = 2*np.sin(theta/2)*G
g1 = g*np.array([0.0, 1.0])
g2 = g*np.array([-np.sqrt(3)/2, -0.5])
L_moire = a_lat/(2*np.sin(theta/2))
area = (2*np.pi)**2/abs(g1[0]*g2[1]-g1[1]*g2[0])
inv_mass = np.diag([1/mass_par, 1/mass_perp])


def three_cosines(phi):
    return 2*v0*(np.cos(X+phi)+np.cos(Y+phi)+np.cos(-X-Y+phi))


V1 = three_cosines(phi1)+bias/2
V2 = three_cosines(phi2)-bias/2
T_real = 2*w1*np.cos(X/2)+2*w2*np.cos(X/2+Y)
basis = make_basis(6, 3)
static = field_matrix(basis, V1, V2, T_real)
assert np.allclose(static, static.conj().T)


def ham_material(k, m=basis, fixed=static, twist=0.0):
    p = momenta(k, m, g1, g2)
    kin = np.zeros(len(m))
    for layer, sign in ((0, 1), (1, -1)):
        c, s = np.cos(sign*twist/2), np.sin(sign*twist/2)
        R = np.array([[c, -s], [s, c]])
        sel = m[:, 0] % 2 == layer
        kin[sel] = h2m*np.einsum("ni,ij,nj->n", p[sel],
                                 R @ inv_mass @ R.T, p[sel])
    return fixed+np.diag(kin)


NA = 20
E, states = sample(ham_material, g1, g2, NA, 4)
gaps = [np.min(E[..., n]-E[..., n-1]) for n in range(1, 5)]
assert gaps[0] > 1.0
chern_sets = {}
for n in range(1, 5):
    if n == 1 or gaps[n-1] > 3.0:
        c, f = chern_links(states, n, basis)
        assert c == 0
        chern_sets[n] = c
        if n == 1:
            flux_A = f
abs_flux = np.sum(abs(flux_A))
assert abs_flux > 1e-3
ij = np.unravel_index(np.argmax(abs(flux_A)), flux_A.shape)
k0 = (ij[0]+0.80)/NA*g1 + (ij[1]+0.67)/NA*g2

# Equal spectra at k and -k
rng = np.random.default_rng(4)
pair_error = 0.0
for _ in range(6):
    k = rng.uniform(-0.5, 0.5)*g1 + rng.uniform(-0.5, 0.5)*g2
    diff = (np.linalg.eigvalsh(ham_material(k))
            - np.linalg.eigvalsh(ham_material(-k)))
    pair_error = max(pair_error, np.max(abs(diff[:8])))
assert pair_error < 1e-8


# Curvature at k from projector differences, at -k from the sum over states
def projector(k):
    v = np.linalg.eigh(ham_material(k))[1][:, :1]
    return v @ v.conj().T


h = 5e-4
ux, uy = np.array([h, 0]), np.array([0, h])
Px = (projector(k0+ux)-projector(k0-ux))/(2*h)
Py = (projector(k0+uy)-projector(k0-uy))/(2*h)
omega_plus = np.real(1j*np.trace(projector(k0) @ (Px @ Py-Py @ Px)))
p_minus = momenta(-k0, basis, g1, g2)
omega_minus = curvature_sum(ham_material(-k0), 2*h2m*p_minus[:, 0]/mass_par,
                            2*h2m*p_minus[:, 1]/mass_perp)
assert abs(omega_plus+omega_minus) < 2e-3*abs(omega_plus)

# Sizes of neglected effects
big = make_basis(16, 7)
H_big = ham_material(k0, big, field_matrix(big, V1, V2, T_real))
e_big, v_big = eigh(H_big, subset_by_index=[0, 0])
basis_error = abs(e_big[0]-np.linalg.eigvalsh(ham_material(k0))[0])
assert basis_error < 0.01
p_big = np.linalg.norm(momenta(k0, big, g1, g2), axis=1)
tail = np.sum(abs(v_big[p_big > G/4, 0])**2)
assert tail < 1e-4
mass_shift = 0.0
for i in range(6):
    for j in range(6):
        k = i/6*g1+j/6*g2
        d = (np.linalg.eigvalsh(ham_material(k, twist=theta))[0]
             - np.linalg.eigvalsh(ham_material(k))[0])
        mass_shift = max(mass_shift, abs(d))
E_q = h2m*(g/2)**2/mass_perp
quartic = (g/2*a_lat)**2/12
kT10 = const.k*10/const.e*1e3
width = np.ptp(E[..., 0])
global_gap = E[..., 1].min()-E[..., 0].max()
density = 6/area*1e14

# ---- Spin-orbit model: opposite spin sectors, zero total
b1 = np.array([0.0, 1.0])
b2 = np.array([-np.sqrt(3)/2, -0.5])
texture, flatten, rashba = 2.5, 0.3, 0.1
Tx = texture*np.cos(X/2)
Ty = texture*np.sin(X/2)*np.cos(Y)
Tz = texture*np.sin(Y)
scalar = (np.sqrt(Tx**2+Ty**2+Tz**2)
          + flatten*np.cos(X/2)**2*np.sin(Y)**2)


def spin_fields(m):
    """Field matrices of the spin-up and spin-down sectors."""
    return (field_matrix(m, scalar+Tz, scalar-Tz, Tx-1j*Ty),
            field_matrix(m, scalar+Tz, scalar-Tz, Tx+1j*Ty))


up, down = spin_fields(basis)


def ham_sector(k, fixed, m=basis):
    return fixed+np.diag(np.sum(momenta(k, m, b1, b2)**2, axis=1))


def ham_spinful(k, m=basis, fields=(up, down)):
    p = momenta(k, m, b1, b2)
    mix = np.diag(rashba*(p[:, 1]+1j*p[:, 0]))
    return np.block([[ham_sector(k, fields[0], m), mix],
                     [mix.conj().T, ham_sector(k, fields[1], m)]])


NB = 12
E_up, s_up = sample(lambda k: ham_sector(k, up), b1, b2, NB, 1)
E_dn, s_dn = sample(lambda k: ham_sector(k, down), b1, b2, NB, 1)
C_up, _ = chern_links(s_up, 1, basis)
C_dn, _ = chern_links(s_dn, 1, basis)
gap_up = np.min(E_up[..., 1]-E_up[..., 0])
assert gap_up > 0.02
assert abs(C_up) == 1 and C_dn == -C_up
C_int = 0.0
bz_area = abs(b1[0]*b2[1]-b1[1]*b2[0])
for i in range(NB):
    for j in range(NB):
        k = (i+0.30)/NB*b1+(j+0.17)/NB*b2
        p = momenta(k, basis, b1, b2)
        C_int += curvature_sum(ham_sector(k, up), 2*p[:, 0], 2*p[:, 1])
C_int *= bz_area/NB**2/(2*np.pi)
assert abs(C_int-C_up) < 0.05    # finite momentum grid
E_so, s_so = sample(ham_spinful, b1, b2, NB, 2)
C_total, _ = chern_links(s_so, 2, basis, spins=2)
gap_so = np.min(E_so[..., 2]-E_so[..., 1])
assert gap_so > 0.02 and C_total == 0
split = np.max(E_so[..., 1]-E_so[..., 0])


# Kramers pairs at the four invariant momenta. The plane-wave set must contain
# the time-reversal partner of each wave; a set centred on zero does so only
# at k = 0, and its false splitting elsewhere must vanish as the set grows.
def pair_splitting(k, m):
    e = np.linalg.eigvalsh(ham_spinful(k, m, spin_fields(m)))
    return abs(e[1]-e[0])


kramers = false_small = false_large = 0.0
wide = make_basis(12, 6)
for n1, n2 in ((0, 0), (1, 0), (0, 1), (1, 1)):
    k = (n1*b1+n2*b2)/2
    kramers = max(kramers, pair_splitting(k, make_basis(6, 3, n1, n2)))
    if n1 or n2:
        false_small = max(false_small, pair_splitting(k, basis))
        false_large = max(false_large, pair_splitting(k, wide))
assert kramers < 1e-8
assert false_large < 0.1*false_small

# ---- Printed record
print("MICROSCOPIC TUNNELLING FIELD (0 = real up to a constant phase)")
print(f"non-reality at M: {abs(nonreal_M):.1e}; at K: {nonreal_K:.4f}")
print("MATERIAL-REGIME EXAMPLE, ONE M VALLEY (width and gaps on k grid)")
print(f"lattice constant: {a_lat:.2f} nm; twist: {theta_deg:.1f} deg")
print(f"masses along Gamma-M, across: {mass_par:.1f}, {mass_perp:.1f} m0")
print(f"layer harmonic v0: {v0:.1f} meV; layer bias: {bias:.1f} meV")
print(f"tunnelling harmonics w1, w2: {w1:.1f}, {w2:.1f} meV")
print(f"layer phases: {phi1:.1f}, {phi2:.1f} rad")
print(f"moire length: {L_moire:.3f} nm; cell area: {area:.2f} nm^2")
print(f"moire reciprocal length g: {g:.4f} 1/nm; q: {g/2:.4f} 1/nm")
print(f"lowest-band width: {width:.2f} meV")
print(f"smallest direct gap above lowest band: {gaps[0]:.2f} meV")
print(f"global gap (negative = overlap): {global_gap:.2f} meV")
for n, c in chern_sets.items():
    print(f"lowest {n} band(s): direct gap {gaps[n-1]:.2f} meV, Chern {c}")
print(f"sum of |cell flux|/(2 pi), lowest band: {abs_flux:.4f}")
print(f"test momentum k0: ({k0[0]:.4f}, {k0[1]:.4f}) 1/nm")
print(f"curvature at k0, projector: {omega_plus:.5f} nm^2")
print(f"curvature at -k0, state sum: {omega_minus:.5f} nm^2")
print(f"largest |E(k)-E(-k)|: {pair_error:.1e} meV")
print(f"density filling band, 3 valleys x 2 spins: {density:.3e} cm^-2")
print("NEGLECTED EFFECTS AND NUMERICS")
print(f"valley separation / g: {G/2/g:.2f}")
print(f"envelope weight beyond half valley separation: {tail:.1e}")
print(f"largest shift from rotated mass tensors: {mass_shift:.3f} meV")
print(f"kinetic energy at q, light mass: {E_q:.2f} meV")
print(f"cosine-band quartic correction at q: {100*quartic:.2f} percent")
print(f"thermal energy at 10 K: {kT10:.3f} meV")
print(f"basis error at k0: {basis_error:.1e} meV")
print("SPIN-ORBIT MODEL (energy unit hbar^2 g^2/2m; gaps on k grid)")
print(f"texture: {texture:.1f}; flattening: {flatten:.1f}; "
      f"Rashba: {rashba:.1f}")
print(f"spin-up Chern: {C_up}; spin-down Chern: {C_dn}")
print(f"spin-up curvature integral: {C_int:.4f}; direct gap: {gap_up:.4f}")
print(f"two-band total with Rashba: {C_total}; direct gap: {gap_so:.4f}")
print(f"largest pair splitting on grid: {split:.4f}")
print(f"largest splitting at invariant momenta: {kramers:.1e}")
print(f"false splitting, unclosed set: {false_small:.1e}; "
      f"enlarged set: {false_large:.1e}")
print("all assertions hold")
```

Printed output:

```
MICROSCOPIC TUNNELLING FIELD (0 = real up to a constant phase)
non-reality at M: 2.2e-16; at K: 1.0000
MATERIAL-REGIME EXAMPLE, ONE M VALLEY (width and gaps on k grid)
lattice constant: 0.38 nm; twist: 4.0 deg
masses along Gamma-M, across: 0.7, 0.2 m0
layer harmonic v0: 8.0 meV; layer bias: 10.0 meV
tunnelling harmonics w1, w2: 15.0, 12.0 meV
layer phases: 0.9, -0.4 rad
moire length: 5.444 nm; cell area: 25.67 nm^2
moire reciprocal length g: 1.3326 1/nm; q: 0.6663 1/nm
lowest-band width: 28.24 meV
smallest direct gap above lowest band: 9.00 meV
global gap (negative = overlap): 3.67 meV
lowest 1 band(s): direct gap 9.00 meV, Chern 0
lowest 2 band(s): direct gap 7.94 meV, Chern 0
sum of |cell flux|/(2 pi), lowest band: 0.4686
test momentum k0: (-0.6157, 0.9638) 1/nm
curvature at k0, projector: 29.34455 nm^2
curvature at -k0, state sum: -29.34627 nm^2
largest |E(k)-E(-k)|: 3.3e-12 meV
density filling band, 3 valleys x 2 spins: 2.338e+13 cm^-2
NEGLECTED EFFECTS AND NUMERICS
valley separation / g: 7.16
envelope weight beyond half valley separation: 2.8e-13
largest shift from rotated mass tensors: 1.846 meV
kinetic energy at q, light mass: 84.58 meV
cosine-band quartic correction at q: 0.53 percent
thermal energy at 10 K: 0.862 meV
basis error at k0: 2.1e-05 meV
SPIN-ORBIT MODEL (energy unit hbar^2 g^2/2m; gaps on k grid)
texture: 2.5; flattening: 0.3; Rashba: 0.1
spin-up Chern: -1; spin-down Chern: 1
spin-up curvature integral: -0.9997; direct gap: 0.2123
two-band total with Rashba: 0; direct gap: 0.1662
largest pair splitting on grid: 0.0094
largest splitting at invariant momenta: 1.3e-14
false splitting, unclosed set: 3.1e-05; enlarged set: 1.4e-09
all assertions hold
```
